# London Orbitals at Finite Field and the Gauge-Origin Error: test program

```python
# Result under test: with London orbitals
#     omega_m(r) = exp(-i k_m.r) exp(-a_m |r-R_m|^2),  k_m = B x (R_m - O)/2,
# the restricted Hartree-Fock energy in a uniform magnetic field B does not
# depend on the gauge origin O.  With k_m = 0 (ordinary basis) it does, and for
# an s-only linear chain along z with B along x the error at small distance D is
#     O moved along z: (B^2 D^2/8) (N - alpha B^2/4)
#     O moved along y: (B^2 D^2/8) (N - N_eff)
# N: electrons; alpha: polarizability along z in the basis; N_eff: response of
# the momentum p_z in the basis.  Hartree atomic units, electron charge -1.
import numpy as np
from scipy.linalg import eigh
from scipy.special import erf
from scipy.constants import physical_constants
from pyscf import gto, scf

N_ELEC = 4


def vector_potential(points, origin, field):
    return 0.5 * np.cross(field, np.asarray(points) - origin)


def boys0(z):
    """F0(z) for complex z; the ratio erf(sqrt z)/sqrt z has no branch cut."""
    z = np.asarray(z, dtype=complex)
    small = np.abs(z) < 1e-2
    root = np.sqrt(np.where(small, 1.0, z))
    series = 1 - z/3 + z**2/10 - z**3/42 + z**4/216 - z**5/1320
    return np.where(small, series, 0.5*np.sqrt(np.pi)*erf(root)/root)


def pair_gaussians(centres, exps, k):
    """Exponent, complex centre and prefactor of conj(omega_m) omega_n."""
    a, b = exps[:, None], exps[None, :]
    p = a + b
    mid = (a[..., None]*centres[:, None] + b[..., None]*centres[None])/p[..., None]
    q = k[:, None] - k[None]
    dist2 = np.sum((centres[:, None] - centres[None])**2, axis=-1)
    norm = (2*exps/np.pi)**0.75
    pref = norm[:, None]*norm[None]*np.exp(
        -a*b/p*dist2 + 1j*np.sum(q*mid, axis=-1) - np.sum(q*q, axis=-1)/(4*p))
    return p, mid + 1j*q/(2*p[..., None]), pref


def one_electron(centres, exps, k, origin, field, nuclei):
    """Overlap, kinetic and nuclear-attraction matrices (unit charges)."""
    p, mid, pref = pair_gaussians(centres, exps, k)
    overlap = pref*(np.pi/p)**1.5
    rest = vector_potential(centres, origin, field) - k
    from_bra = mid - centres[:, None]
    from_ket = mid - centres[None]
    left = (-2j*exps[:, None, None]*from_bra + 0.5*np.cross(field, from_bra)
            + rest[:, None])
    right = (2j*exps[None, :, None]*from_ket + 0.5*np.cross(field, from_ket)
             + rest[None])
    spread = (12*exps[:, None]*exps[None] + 0.5*np.dot(field, field))/(2*p)
    kinetic = 0.5*overlap*(np.sum(left*right, axis=-1) + spread)
    attraction = np.zeros_like(overlap)
    for nucleus in nuclei:
        attraction -= pref*2*np.pi/p*boys0(p*np.sum((mid - nucleus)**2, axis=-1))
    return overlap, kinetic, attraction


def repulsion(centres, exps, k):
    n = len(exps)
    p, mid, pref = pair_gaussians(centres, exps, k)
    p, mid, pref = p.ravel(), mid.reshape(-1, 3), pref.ravel()
    total = p[:, None] + p[None]
    prod = p[:, None]*p[None]
    dist2 = np.sum((mid[:, None] - mid[None])**2, axis=-1)
    g = (2*np.pi**2.5/(prod*np.sqrt(total))*pref[:, None]*pref[None]
         * boys0(prod/total*dist2))
    return g.reshape(n, n, n, n)


def jk_tensors(eri):
    n2 = eri.shape[0]**2
    return eri.reshape(n2, n2), eri.transpose(0, 3, 1, 2).reshape(n2, n2)


def contract(tensor, vec):
    return tensor @ vec.real + 1j*(tensor @ vec.imag)


def run_scf(overlap, core, tensors, density=None):
    """Complex restricted Hartree-Fock; returns electronic energy, P, F."""
    s, u = eigh(overlap)
    keep = s > 1e-8
    X = u[:, keep]/np.sqrt(s[keep])
    n = len(core)

    def occupy(fock):
        c = X @ eigh(X.conj().T @ fock @ X)[1][:, :N_ELEC//2]
        return 2*c @ c.conj().T

    P = occupy(core) if density is None else density
    focks, errors = [], []
    for _ in range(300):
        coulomb = contract(tensors[0], P.T.ravel()).reshape(n, n)
        exchange = contract(tensors[1], P.ravel()).reshape(n, n)
        F = core + coulomb - 0.5*exchange
        F = 0.5*(F + F.conj().T)
        error = X.conj().T @ (F @ P @ overlap - overlap @ P @ F) @ X
        if np.abs(error).max() < 1e-8:
            return 0.5*np.trace(P @ (core + F)).real, P, F
        focks, errors = (focks + [F])[-6:], (errors + [error])[-6:]
        m = len(focks)
        gram = np.array([[np.vdot(x, y).real for y in errors] for x in errors])
        system = np.ones((m + 1, m + 1))
        system[:m, :m] = gram/gram.diagonal().max()
        system[m, m] = 0
        rhs = np.zeros(m + 1)
        rhs[m] = 1
        weights = np.linalg.lstsq(system, rhs, rcond=None)[0][:m]
        P = occupy(sum(w*f for w, f in zip(weights, focks)))
    raise AssertionError("self-consistent field did not converge")


# ---- Matrix elements against quadrature of their definitions ---------------
def sphere_grid(r_max, n_r, n_theta, n_phi):
    x, w = np.polynomial.legendre.leggauss(n_r)
    r, wr = 0.5*r_max*(x + 1), 0.5*r_max*w
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    phi = 2*np.pi*np.arange(n_phi)/n_phi
    rr, cc, pp = np.meshgrid(r, c, phi, indexing="ij")
    ss = np.sqrt(1 - cc**2)
    pts = np.stack([rr*ss*np.cos(pp), rr*ss*np.sin(pp), rr*cc], axis=-1)
    w = wr[:, None, None]*wc[None, :, None]*np.full(n_phi, 2*np.pi/n_phi)
    return pts.reshape(-1, 3), rr.ravel(), w.ravel()


def orbital(pts, centre, a, k):
    return (2*a/np.pi)**0.75*np.exp(-1j*(pts @ k)
                                    - a*np.sum((pts - centre)**2, axis=-1))


def kinetic_momentum(pts, centre, a, k, origin, field):
    """(-i grad + A) omega with a fourth-order finite-difference gradient."""
    h = 0.01
    grad = []
    for axis in np.eye(3)*h:
        f = [orbital(pts + j*axis, centre, a, k) for j in (-2, -1, 1, 2)]
        grad.append((f[0] - 8*f[1] + 8*f[2] - f[3])/(12*h))
    value = orbital(pts, centre, a, k)
    return (-1j*np.array(grad).T
            + vector_potential(pts, origin, field)*value[:, None])


test_R = np.array([[0.3, -0.2, 0.5], [-0.4, 0.5, -0.3],
                   [0.6, 0.4, -0.5], [-0.2, -0.6, 0.4]])
test_a = np.array([0.6, 0.9, 0.5, 0.8])
test_B = np.array([0.3, -0.2, 0.4])
test_C = np.array([0.1, 0.2, -0.1])
rel, radius, weight = sphere_grid(9.0, 60, 32, 40)
pts = rel + test_C
wave, _, wave_weight = sphere_grid(9.0, 40, 24, 32)
line = np.arange(-9.0, 9.01, 0.2)
plane_waves = [np.exp(-1j*np.outer(wave[:, x], line)) for x in range(3)]
quad_dev = eri_dev = 0.0
london_quad = []
for test_O in (np.zeros(3), np.array([3.0, -4.0, 2.0])):
    for is_london in (True, False):
        k = vector_potential(test_R, test_O, test_B)*(1.0 if is_london else 0.0)
        formula = [m[0, 1] for m in one_electron(
            test_R, test_a, k, test_O, test_B, [test_C])]
        w0 = orbital(pts, test_R[0], test_a[0], k[0])
        w1 = orbital(pts, test_R[1], test_a[1], k[1])
        m0 = kinetic_momentum(pts, test_R[0], test_a[0], k[0], test_O, test_B)
        m1 = kinetic_momentum(pts, test_R[1], test_a[1], k[1], test_O, test_B)
        product = w0.conj()*w1
        quad = [np.sum(weight*radius**2*product),
                0.5*np.sum(weight*radius**2*np.sum(m0.conj()*m1, axis=1)),
                -np.sum(weight*radius*product)]
        quad_dev = max(quad_dev, np.abs(np.array(formula) - quad).max())
        if is_london:
            london_quad.append(quad)
            left = right = 1.0 + 0j
            for x in range(3):
                f = [(2*test_a[m]/np.pi)**0.25*np.exp(
                    -1j*k[m, x]*line - test_a[m]*(line - test_R[m, x])**2)
                    for m in range(4)]
                left = left*(plane_waves[x] @ (f[0].conj()*f[1]))*0.2
                right = right*(plane_waves[x].conj() @ (f[2].conj()*f[3]))*0.2
            fourier = np.sum(wave_weight*left*right)/(2*np.pi**2)
            closed = repulsion(test_R, test_a, k)[0, 1, 2, 3]
            eri_dev = max(eri_dev, abs(fourier - closed))
quad_shift = np.abs(np.array(london_quad[0]) - london_quad[1]).max()
assert quad_dev < 1e-7 and eri_dev < 1e-8
assert quad_shift < 1e-7      # one-electron invariance, by quadrature alone

# ---- H4 chain ----------------------------------------------------------------
spacing, B = 1.8, 0.05
s_exps = 0.12*4.0**np.arange(4)
z_atoms = spacing*(np.arange(4) - 1.5)
atoms = np.array([[0, 0, z] for z in z_atoms])
centres = np.repeat(atoms, len(s_exps), axis=0)
exps = np.tile(s_exps, 4)
field = np.array([B, 0.0, 0.0])
no_phase = np.zeros_like(centres)
e_nuc = sum(1/abs(z_atoms[i] - z_atoms[j]) for i in range(4) for j in range(i))
centre_O = np.zeros(3)


def london_scf(origin):
    k = vector_potential(centres, origin, field)
    S, T, V = one_electron(centres, exps, k, origin, field, atoms)
    energy, P, _ = run_scf(S, T + V, jk_tensors(repulsion(centres, exps, k)))
    return energy + e_nuc, P


plain_eri = repulsion(centres, exps, no_phase).real
plain_tensors = jk_tensors(plain_eri)


def plain_scf(origin, strength=field, density=None, extra=0.0):
    S, T, V = one_electron(centres, exps, no_phase, origin, strength, atoms)
    energy, P, F = run_scf(S, T + V + extra, plain_tensors, density)
    return energy + e_nuc, P, F


far_O = np.array([0.0, 30.0, 40.0])
e_london, P_london = london_scf(centre_O)
e_far, P_far = london_scf(far_O)
other = [london_scf(np.array(o))[0] for o in ([0, 10.0, 0], [0, 0, 40.0])]
london_change = max(abs(e - e_london) for e in [e_far] + other)
assert london_change < 1e-9
e_zero = plain_scf(centre_O, np.zeros(3))[0]
e_plain, P_plain, F_plain = plain_scf(centre_O)


# ---- Independent integrals from pyscf, and a larger ordinary basis ----------
def build_molecule(p_exps):
    shells = [[0, [float(a), 1.0]] for a in s_exps]
    shells += [[1, [float(a), 1.0]] for a in p_exps]
    return gto.M(atom=[["H", tuple(map(float, r))] for r in atoms],
                 basis={"H": shells}, unit="Bohr", verbose=0)


def library_core(mol, origin, strength):
    n = mol.nao_nr()
    with mol.with_common_orig(tuple(map(float, origin))):
        r_cross_grad = mol.intor("int1e_cg_irxp").reshape(3, n, n)
        rr = mol.intor("int1e_rr").reshape(3, 3, n, n)
    diamagnetic = (np.dot(strength, strength)*np.einsum("xxij->ij", rr)
                   - np.einsum("x,y,xyij->ij", strength, strength, rr))/8
    return (mol.intor("int1e_kin") + mol.intor("int1e_nuc") + diamagnetic
            - 0.5j*np.einsum("x,xij->ij", strength, r_cross_grad))


mol_s = build_molecule([])
mean_field = scf.RHF(mol_s)
mean_field.conv_tol = 1e-12
zero_dev = abs(mean_field.kernel() - e_zero)
oblique_O = np.array([0.0, 7.0, 5.0])
e_library = run_scf(mol_s.intor("int1e_ovlp"),
                    library_core(mol_s, oblique_O, field),
                    jk_tensors(mol_s.intor("int2e")))[0] + e_nuc
library_dev = abs(e_library - plain_scf(oblique_O)[0])
assert zero_dev < 1e-7 and library_dev < 1e-7

mol_sp = build_molecule(s_exps[:3])
sp_overlap = mol_sp.intor("int1e_ovlp")
sp_tensors = jk_tensors(mol_sp.intor("int2e"))
sp_zero, sp_P, _ = run_scf(sp_overlap,
                           library_core(mol_sp, centre_O, np.zeros(3)), sp_tensors)
sp_centre, sp_P, _ = run_scf(sp_overlap, library_core(mol_sp, centre_O, field),
                             sp_tensors, sp_P)
sp_error = [run_scf(sp_overlap, library_core(mol_sp, np.array(o), field),
                    sp_tensors, sp_P)[0] - sp_centre
            for o in ([0, 0, 10.0], [0, 10.0, 0])]
field_energy = {"London s": e_london - e_zero, "ordinary s": e_plain - e_zero,
                "ordinary s+p": sp_centre - sp_zero}
reference = field_energy["ordinary s+p"]
assert (abs(field_energy["London s"] - reference)
        < abs(field_energy["ordinary s"] - reference))

# ---- Origin error of the ordinary s basis against distance ------------------
distances = [1.0, 2.0, 5.0, 10.0, 20.0, 40.0]
errors = {}
for name, direction in (("z", np.array([0, 0, 1.0])), ("y", np.array([0, 1.0, 0]))):
    P, errors[name] = P_plain, []
    for D in distances:
        energy, P, _ = plain_scf(D*direction, density=P)
        errors[name].append(energy - e_plain)
ceiling = [N_ELEC*B**2*D**2/8 for D in distances]
for name in errors:
    assert all(e <= c + 1e-9 for e, c in zip(errors[name], ceiling))
at_ten = distances.index(10.0)
assert sp_error[0] < errors["z"][at_ten] and sp_error[1] < errors["y"][at_ten]

# Origin moved along the chain: polarizability from induced dipole moments.
p_sum, mid, _ = pair_gaussians(centres, exps, no_phase)
S_plain, T_plain, _ = one_electron(centres, exps, no_phase,
                                   np.array([0, 0, 10.0]), field, atoms)
assert np.abs(T_plain.imag).max() < 1e-12    # no paramagnetic coupling here
z_matrix = (S_plain*mid[..., 2]).real
step = 1e-3
dipoles = [np.trace(plain_scf(centre_O, density=P_plain, extra=sign*step*z_matrix)[1]
                    @ z_matrix).real for sign in (1, -1)]
alpha = -(dipoles[0] - dipoles[1])/(2*step)
missing_z = N_ELEC - 8*errors["z"][1]/(B*distances[1])**2
assert abs(missing_z/(alpha*B**2/4) - 1) < 0.01

# Origin moved along y, across chain and field: coupled response to p_z.
levels, C = eigh(F_plain.real, S_plain.real)
n_occ = N_ELEC//2
grad_z = (-2*exps[None]*S_plain*(mid[..., 2] - centres[None, :, 2])).real
v = C[:, n_occ:].T @ grad_z @ C[:, :n_occ]
mo = np.einsum("mnkl,mp,nq,kr,ls->pqrs", plain_eri, C, C, C, C, optimize=True)
vir, occ = slice(n_occ, None), slice(0, n_occ)
hessian = (mo[vir, occ, vir, occ].transpose(0, 3, 2, 1)
           - mo[vir, vir, occ, occ].transpose(0, 2, 1, 3))
hessian = hessian.reshape(v.size, v.size) + np.diag(
    (levels[vir, None] - levels[None, occ]).ravel())
n_eff = 4*v.ravel() @ np.linalg.solve(hessian, v.ravel())
short_D = 0.2
short_error = plain_scf(np.array([0, short_D, 0]), density=P_plain)[0] - e_plain
n_eff_measured = N_ELEC - 8*short_error/(B*short_D)**2
assert abs(n_eff_measured - n_eff) < 2e-3


# ---- Density, currents and vorticity from the London solution ---------------
def density_and_current(point, origin, P):
    k = vector_potential(centres, origin, field)
    value = orbital(point[None], centres, exps, k.T)[0] if False else (
        (2*exps/np.pi)**0.75*np.exp(-1j*(k @ point)
                                    - exps*np.sum((point - centres)**2, axis=1)))
    grad = (-1j*k - 2*exps[:, None]*(point - centres))*value[:, None]
    rho = (value @ P @ value.conj()).real
    return rho, (grad.T @ P @ value.conj()).imag


def local_fields(point, origin, P):
    rho, para = density_and_current(point, origin, P)
    h = 1e-3

    def slope(axis, component):
        shift = h*np.eye(3)[axis]
        up, down = (density_and_current(point + s, origin, P) for s in (shift, -shift))
        return (up[1][component]/up[0] - down[1][component]/down[0])/(2*h)

    vorticity_x = slope(1, 2) - slope(2, 1)
    return rho, para, para + rho*vector_potential(point, origin, field), vorticity_x


probe = np.array([0.3, 0.7, 1.2])
near = local_fields(probe, centre_O, P_london)
far = local_fields(probe, far_O, P_far)
assert abs(near[0] - far[0]) < 1e-7 and np.abs(near[2] - far[2]).max() < 1e-6
assert abs(near[3] - far[3]) < 1e-5
expected_change = near[0]*0.5*np.cross(field, far_O)
assert np.abs(far[1] - near[1] - expected_change).max() < 1e-6
assert np.abs(far[1] - near[1]).max() > 1e-3

# ---- Report ------------------------------------------------------------------
tesla = physical_constants["atomic unit of mag. flux density"][0]
hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"H4 spacing: {spacing} bohr; electrons: {N_ELEC}")
print("s exponents (bohr^-2):", " ".join(f"{a:.2f}" for a in s_exps))
print("p exponents in s+p (bohr^-2):", " ".join(f"{a:.2f}" for a in s_exps[:3]))
print(f"field B along x: {B} a.u. = {B*tesla:.1f} T")
print(f"one-electron formula - quadrature, max: {quad_dev:.1e} a.u.")
print(f"repulsion formula - Fourier, max: {eri_dev:.1e} hartree")
print(f"London one-electron quadrature, change with origin: {quad_shift:.1e} a.u.")
print(f"energy vs pyscf, B=0: {zero_dev:.1e} hartree")
print(f"energy vs pyscf integrals, O=(0,7,5): {library_dev:.1e} hartree")
print(f"E, s basis, B=0: {e_zero:.8f} hartree")
print(f"E London, O=(0,0,0): {e_london:.8f} hartree")
print(f"E London, O=(0,30,40) bohr: {e_far:.8f} hartree")
print(f"London max change, 4 origins: {london_change:.1e} hartree")
print(f"E ordinary s, O at centre: {e_plain:.8f} hartree")
for name, value in field_energy.items():
    print(f"E(B)-E(0), {name}: {1000*value:.4f} millihartree")
print("Ordinary s error (millihartree) and ratio to N B^2 D^2/8")
print("D/bohr  along z   ratio    along y   ratio")
for D, ez, ey, c in zip(distances, errors["z"], errors["y"], ceiling):
    print(f"{D:5.0f} {1000*ez:10.4f} {ez/c:7.4f} {1000*ey:10.4f} {ey/c:7.4f}")
print(f"error at D=40 bohr along z: {errors['z'][-1]*hartree_ev:.3f} eV")
print(f"error at D=40 bohr along y: {errors['y'][-1]*hartree_ev:.3f} eV")
print(f"s+p error, D=10 along z: {1000*sp_error[0]:.4f} millihartree")
print(f"s+p error, D=10 along y: {1000*sp_error[1]:.4f} millihartree")
print(f"alpha along z: {alpha:.3f} bohr^3")
print(f"alpha B^2/4: {alpha*B**2/4:.6f}; from D=2 error: {missing_z:.6f}")
print(f"N_eff, response: {n_eff:.5f}; from D=0.2 error: {n_eff_measured:.5f}")
print("probe point (bohr):", probe)
for name, data in (("O=(0,0,0)", near), ("O=(0,30,40)", far)):
    print(f"{name} density: {data[0]:.7f} bohr^-3")
    print(f"  j_p (y,z): {data[1][1]:.7f} {data[1][2]:.7f} a.u.")
    print(f"  j (y,z): {data[2][1]:.7f} {data[2][2]:.7f} a.u.")
    print(f"  vorticity x: {data[3]:.6f} a.u.")
print("tests ok")
```

Printed output:

```
H4 spacing: 1.8 bohr; electrons: 4
s exponents (bohr^-2): 0.12 0.48 1.92 7.68
p exponents in s+p (bohr^-2): 0.12 0.48 1.92
field B along x: 0.05 a.u. = 11752.6 T
one-electron formula - quadrature, max: 6.1e-10 a.u.
repulsion formula - Fourier, max: 8.4e-15 hartree
London one-electron quadrature, change with origin: 6.5e-10 a.u.
energy vs pyscf, B=0: 8.0e-15 hartree
energy vs pyscf integrals, O=(0,7,5): 3.5e-14 hartree
E, s basis, B=0: -2.16925743 hartree
E London, O=(0,0,0): -2.16755190 hartree
E London, O=(0,30,40) bohr: -2.16755190 hartree
London max change, 4 origins: 8.9e-16 hartree
E ordinary s, O at centre: -2.16224862 hartree
E(B)-E(0), London s: 1.7055 millihartree
E(B)-E(0), ordinary s: 7.0088 millihartree
E(B)-E(0), ordinary s+p: 1.6825 millihartree
Ordinary s error (millihartree) and ratio to N B^2 D^2/8
D/bohr  along z   ratio    along y   ratio
    1     1.2435  0.9948     0.0879  0.0703
    2     4.9742  0.9948     0.3522  0.0704
    5    31.0887  0.9948     2.2395  0.0717
   10   124.3546  0.9948    10.0732  0.0806
   20   497.4156  0.9948    70.3678  0.1407
   40  1989.6188  0.9948   629.4101  0.3147
error at D=40 bohr along z: 54.140 eV
error at D=40 bohr along y: 17.127 eV
s+p error, D=10 along z: 5.6997 millihartree
s+p error, D=10 along y: -0.0354 millihartree
alpha along z: 33.034 bohr^3
alpha B^2/4: 0.020646; from D=2 error: 0.020646
N_eff, response: 3.71887; from D=0.2 error: 3.71887
probe point (bohr): [0.3 0.7 1.2]
O=(0,0,0) density: 0.0902322 bohr^-3
  j_p (y,z): 0.0034060 0.0004132 a.u.
  j (y,z): 0.0006991 0.0019923 a.u.
  vorticity x: -0.012678 a.u.
O=(0,30,40) density: 0.0902322 bohr^-3
  j_p (y,z): -0.0868262 0.0680874 a.u.
  j (y,z): 0.0006991 0.0019923 a.u.
  vorticity x: -0.012678 a.u.
tests ok
```
